# Four-Phonon Share of Scattering from the Slope of Thermal Conductivity: a program that tests the result

```python
"""
Result under test: in a classical gray crystal at fixed volume, with
three-phonon rate w3 = a*T and four-phonon rate w4 = b*T**2 only, the
four-phonon share of scattering is f = w4/(w3+w4) = n - 1, where
n = -d ln k / d ln T and k is the lattice thermal conductivity.
Symbols: C heat capacity per volume, v phonon speed, T_star = a/b the
temperature of equal rates. Rates are in 1/s, all else in SI units.
Example parameters are rough values in the regime of rock salt (NaCl).
"""
import numpy as np
from scipy.constants import k as k_B, hbar, sigma
from scipy.integrate import quad

rng = np.random.default_rng(12345)
PS = 1e12                       # one event per picosecond, in 1/s

# ---------------- example inputs (rough, or chosen) ----------------
spacing = 0.282e-9              # nearest-neighbour ion spacing, m
v = 2600.0                      # mean phonon speed, m/s
T_ref = 300.0
w3_ref, w4_ref = 0.5 * PS, 0.2 * PS
a, b = w3_ref / T_ref, w4_ref / T_ref**2
C = 3 * k_B / spacing**3
T = 600.0


def rates(temp):
    return a * temp, b * temp**2


def conductivity(temp, w_const=0.0):
    return C * v**2 / (3 * (sum(rates(temp)) + w_const))


def share(temp):
    w3, w4 = rates(temp)
    return w4 / (w3 + w4)


def falling_slope(func, temp, h=1e-3):
    """-d ln func / d ln T by central difference."""
    up, down = func(temp * np.exp(h)), func(temp * np.exp(-h))
    return -np.log(up / down) / (2 * h)


# ---------- powers of T from Bose occupation factors ----------
def bose(x):
    return 1 / np.expm1(x)


# x = hbar*omega/(k_B*T); the relaxing mode has x = 1/t in scaled units
def split_two(t):
    n1, n2 = bose(0.3 / t), bose(0.7 / t)
    return (1 + n1) * (1 + n2) - n1 * n2


def merge_two(t):
    n1, n2 = bose(0.6 / t), bose(1.6 / t)
    return n1 * (1 + n2) - (1 + n1) * n2


def split_three(t):
    n1, n2, n3 = bose(0.2 / t), bose(0.3 / t), bose(0.5 / t)
    return (1 + n1) * (1 + n2) * (1 + n3) - n1 * n2 * n3


def exchange_two(t):
    n1, n2, n3 = bose(0.6 / t), bose(0.7 / t), bose(0.9 / t)
    return n1 * (1 + n2) * (1 + n3) - (1 + n1) * n2 * n3


def merge_three(t):
    n1, n2, n3 = bose(0.4 / t), bose(0.5 / t), bose(1.9 / t)
    return n1 * n2 * (1 + n3) - (1 + n1) * (1 + n2) * n3


for process in (split_two, merge_two):
    assert abs(-falling_slope(process, 50.0) - 1) < 2e-3
for process in (split_three, exchange_two, merge_three):
    assert abs(-falling_slope(process, 50.0) - 2) < 2e-3

# ---------- random flights: count events, measure diffusion ----------
N = 2_000_000
clock3, clock4 = rng.exponential(size=N), rng.exponential(size=N)
cosine = rng.uniform(-1, 1, N)


def flights(temp):
    """Conductivity from displacements, and counted four-phonon share."""
    w3, w4 = rates(temp)
    t3, t4 = clock3 / w3, clock4 / w4
    t = np.minimum(t3, t4)
    diffusivity = np.mean((v * cosine * t)**2) / (2 * np.mean(t))
    return C * diffusivity, np.mean(t4 < t3)


sim = {}
for temp in (300.0, 600.0, 900.0):
    k_sim, f_count = flights(temp)
    n_sim = falling_slope(lambda s: flights(s)[0], temp, h=0.05)
    sim[temp] = (k_sim, f_count, n_sim)
    # tolerances: about six to nine standard errors of the sampling
    assert abs(k_sim / conductivity(temp) - 1) < 0.012
    assert abs(f_count - share(temp)) < 0.002
    assert abs(n_sim - 1 - f_count) < 0.013

# ---------- exercise: two rounded readings ----------
T1, T2 = 550.0, 650.0
k1, k2 = round(conductivity(T1), 4), round(conductivity(T2), 4)
h12 = np.log(T2 / T1)
T_mid = np.sqrt(T1 * T2)
n_chord = np.log(k1 / k2) / h12
f_chord = n_chord - 1
T_star_slope = T_mid * (2 - n_chord) / (n_chord - 1)
R = k1 * T1 / (k2 * T2)
T_star_pair = (T2 - R * T1) / (R - 1)
f900 = 900 / (900 + T_star_slope)
assert abs(f_chord - share(T_mid)) < 5e-4      # rounding of readings
assert abs(T_star_slope - a / b) < 2.0
assert abs(T_star_pair - a / b) < 2.0
assert abs(f900 - share(900.0)) < 1e-3

# chord slope = average of local slope over ln T, and its midpoint error
Ta, Tb = 200.0, 400.0
hab, Tm = np.log(Tb / Ta), np.sqrt(Ta * Tb)
chord = np.log(conductivity(Ta) / conductivity(Tb)) / hab
average = quad(lambda u: falling_slope(conductivity, np.exp(u)),
               np.log(Ta), np.log(Tb))[0] / hab
assert abs(chord - average) < 1e-6
fm = share(Tm)
predicted = hab**2 * fm * (1 - fm) * (1 - 2 * fm) / 24
assert abs((chord - 1 - fm) / predicted - 1) < 0.1   # next order in hab
f_mid = share(T_mid)
mid_error = h12**2 * f_mid * (1 - f_mid) * (1 - 2 * f_mid) / 24

# reading noise
eps = 0.01
noise = 1 + eps * rng.standard_normal((2, 200_000))
f_noisy = np.log(k1 * noise[0] / (k2 * noise[1])) / h12 - 1
df = np.sqrt(2) * eps / h12
assert abs(np.std(f_noisy) / df - 1) < 0.02

# ---------- neglected effects at T ----------
w3, w4 = rates(T)
k0, f0, n0 = conductivity(T), share(T), falling_slope(conductivity, T)

# temperature-independent scattering: n - 1 = f4 - f_const
for w_test in (0.03 * PS, 0.6 * PS):
    n_def = falling_slope(lambda s: conductivity(s, w_test), T)
    total = w3 + w4 + w_test
    assert abs(n_def - 1 - (w4 - w_test) / total) < 1e-5
w_defect, grain = 0.03 * PS, 10e-6
bias_defect = -w_defect / (w3 + w4 + w_defect)
w_grain = v / grain
bias_grain = -w_grain / (w3 + w4 + w_grain)

# thermal expansion at constant pressure
g, alpha = 6.0, 1.2e-4


def k_pressure(temp):
    volume = np.exp(alpha * (temp - T_ref))
    return conductivity(temp) * volume**(-g)


n_pressure = falling_slope(k_pressure, T)
bias_expansion = g * alpha * T
assert abs(n_pressure - n0 - bias_expansion) < 1e-5

# radiation across a transparent slab between black faces
index, slab = 1.5, 1e-3


def k_radiative(temp):
    flux = index**2 * sigma * ((temp + 0.5)**4 - (temp - 0.5)**4)
    return flux * slab            # temperature difference is 1 K


k_r = 4 * index**2 * sigma * T**3 * slab
assert abs(k_radiative(T) / k_r - 1) < 1e-5
n_rad = falling_slope(lambda s: conductivity(s) + k_radiative(s), T)
assert abs(n_rad - (n0 * k0 - 3 * k_r) / (k0 + k_r)) < 1e-4
bias_rad = n_rad - n0

# quantum occupation: Debye heat capacity, and rates for the top mode
# splitting into equal modes; other processes give other shifts
theta = 320.0


def debye_ratio(temp):
    y = theta / temp
    integral = quad(lambda x: x**4 / (4 * np.sinh(x / 2)**2), 1e-9, y)[0]
    return 3 * integral / y**3


def quantum_rates(temp):
    x = theta / temp
    n2, n3 = bose(x / 2), bose(x / 3)
    r3 = (1 + 2 * n2) / (4 / x)
    r4 = (1 + 3 * n3 + 3 * n3**2) / (3 * (3 / x)**2)
    return a * temp * r3, b * temp**2 * r4


def k_quantum(temp):
    return C * debye_ratio(temp) * v**2 / (3 * sum(quantum_rates(temp)))


assert abs(-falling_slope(debye_ratio, T) - (theta / T)**2 / 10) < 2e-3
q3, q4 = quantum_rates(T)
bias_quantum = falling_slope(k_quantum, T) - 1 - q4 / (q3 + q4)

# two mode groups of equal heat capacity and speed, same mean rates
g3 = np.array([0.3, 1.7]) * PS
g4 = np.array([0.1, 1.5]) * PS
assert np.allclose([g3.mean(), g4.mean()], [w3, w4])


def k_groups(temp):
    s = temp / T
    return np.sum(C / 2 * v**2 / (3 * (g3 * s + g4 * s**2)))


n_groups = falling_slope(k_groups, T)
k_each = C / 2 * v**2 / (3 * (g3 + g4))
f_each = g4 / (g3 + g4)
f_heat = np.sum(k_each * f_each) / np.sum(k_each)
f_events = g4.sum() / (g3 + g4).sum()
assert abs(n_groups - 1 - f_heat) < 1e-5
assert abs(f_heat - f_events) > 0.1

mfp = v / (w3 + w4)
phase = k_B * theta / hbar / (w3 + w4)

# ---------------- printed numbers ----------------
print(f"Ion spacing: {spacing*1e9:.3f} nm; speed: {v:.0f} m/s")
print(f"Heat capacity C: {C/1e6:.3f} MJ/(m^3 K)")
print(f"Rates at 300 K: w3 {w3_ref/PS:.2f}, w4 {w4_ref/PS:.2f} 1/ps")
print(f"a: {a/1e9:.4f} 1/(ns K); b: {b/1e6:.4f} 1/(us K^2)")
print(f"Model crossover a/b: {a/b:.1f} K")
print("Random flights: T, k, counted share, slope n")
for temp, (ks, fs, ns) in sim.items():
    print(f"  {temp:.0f} K: {ks:.3f} W/(m K), {fs:.4f}, {ns:.4f}")
print("Formula: T, k, share")
for temp in sim:
    print(f"  {temp:.0f} K: {conductivity(temp):.3f} W/(m K),"
          f" {share(temp):.4f}")
print(f"Reading k({T1:.0f} K): {k1:.4f} W/(m K)")
print(f"Reading k({T2:.0f} K): {k2:.4f} W/(m K)")
print(f"ln(k1/k2): {np.log(k1/k2):.5f}; ln(T2/T1): {h12:.5f}")
print(f"Chord slope n: {n_chord:.4f}")
print(f"Geometric-mean temperature: {T_mid:.1f} K")
print(f"Inferred share there: {f_chord:.4f}; model: {f_mid:.4f}")
print(f"Midpoint error of chord: {mid_error:.1e}")
print(f"Crossover from slope: {T_star_slope:.1f} K")
print(f"Ratio R: {R:.5f}; crossover from R: {T_star_pair:.1f} K")
print(f"Predicted share at 900 K: {f900:.4f}")
print(f"Share error for {100*eps:.0f}% noise in each k: {df:.3f}")
print(f"At 600 K: w3 {w3/PS:.2f}, w4 {w4/PS:.2f} 1/ps")
print(f"At 600 K: k {k0:.3f} W/(m K), n {n0:.4f}, share {f0:.4f}")
print("Bias of n-1 as the share, at 600 K:")
print(f"  expansion (g {g:.0f}, alpha {alpha:.1e} 1/K):"
      f" {bias_expansion:+.3f}")
print(f"  uncorrected constant-pressure n-1: {n_pressure-1:.3f}")
print(f"  radiation (slab {slab*1e3:.0f} mm, index {index}):"
      f" {bias_rad:+.3f}")
print(f"  radiative conductivity: {k_r:.3f} W/(m K)")
print(f"  quantum (Debye {theta:.0f} K): {bias_quantum:+.3f}")
print(f"  defects ({w_defect/PS:.2f} 1/ps): {bias_defect:+.3f}")
print(f"  grains ({grain*1e6:.0f} um): {bias_grain:+.1e}")
print("Two mode groups at 600 K, rates in 1/ps:")
for i in range(2):
    print(f"  w3 {g3[i]/PS:.1f}, w4 {g4[i]/PS:.1f},"
          f" share {f_each[i]:.3f}, k {k_each[i]:.3f} W/(m K)")
print(f"  n-1: {n_groups-1:.3f}; heat-weighted: {f_heat:.3f}")
print(f"  share of all events: {f_events:.3f}")
print(f"Mean free path at 600 K: {mfp*1e9:.2f} nm")
print(f"Top-mode omega*tau at 600 K: {phase:.1f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Ion spacing: 0.282 nm; speed: 2600 m/s
Heat capacity C: 1.847 MJ/(m^3 K)
Rates at 300 K: w3 0.50, w4 0.20 1/ps
a: 1.6667 1/(ns K); b: 2.2222 1/(us K^2)
Model crossover a/b: 750.0 K
Random flights: T, k, counted share, slope n
  300 K: 5.938 W/(m K), 0.2857, 1.2842
  600 K: 2.310 W/(m K), 0.4442, 1.4466
  900 K: 1.258 W/(m K), 0.5454, 1.5492
Formula: T, k, share
  300 K: 5.945 W/(m K), 0.2857
  600 K: 2.312 W/(m K), 0.4444
  900 K: 1.261 W/(m K), 0.5455
Reading k(550 K): 2.6193 W/(m K)
Reading k(650 K): 2.0580 W/(m K)
ln(k1/k2): 0.24117; ln(T2/T1): 0.16705
Chord slope n: 1.4437
Geometric-mean temperature: 597.9 K
Inferred share there: 0.4437; model: 0.4436
Midpoint error of chord: 3.2e-05
Crossover from slope: 749.7 K
Ratio R: 1.07693; crossover from R: 749.8 K
Predicted share at 900 K: 0.5455
Share error for 1% noise in each k: 0.085
At 600 K: w3 1.00, w4 0.80 1/ps
At 600 K: k 2.312 W/(m K), n 1.4444, share 0.4444
Bias of n-1 as the share, at 600 K:
  expansion (g 6, alpha 1.2e-04 1/K): +0.432
  uncorrected constant-pressure n-1: 0.876
  radiation (slab 1 mm, index 1.5): -0.202
  radiative conductivity: 0.110 W/(m K)
  quantum (Debye 320 K): -0.042
  defects (0.03 1/ps): -0.016
  grains (10 um): -1.4e-04
Two mode groups at 600 K, rates in 1/ps:
  w3 0.3, w4 0.1, share 0.250, k 5.202 W/(m K)
  w3 1.7, w4 1.5, share 0.469, k 0.650 W/(m K)
  n-1: 0.274; heat-weighted: 0.274
  share of all events: 0.444
Mean free path at 600 K: 1.44 nm
Top-mode omega*tau at 600 K: 23.3
ALL CHECKS PASSED
```
